# A Linear Growth Term Does Not Prove Reaction Control: a numerical check

```python
# Result under test: a film growing at its inner interface, with a thin layer of
# constant thickness and low diffusivity travelling with that interface, obeys
#   dx/dt = (Cs/N) / (R0 + x/D),   R0 = 1/k + delta*(1/Db - 1/D),   x >= delta,
# so thickness data cannot separate slow reaction from slow transport in the layer.
# x: film thickness; Cs: oxidant concentration at the outer surface; N: oxidant
# molecules built into unit film volume; D, Db: diffusivity of film and of layer;
# delta: layer thickness; k: first-order reaction constant at the interface.
# Internal units: nm, s, concentrations in units of Cs.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

CM = 1e7                      # nm in one cm
HOUR = 3600.0
T = 1273.0                    # K
pressure_torr = 760.0
Cs_cm3, N_cm3 = 5e16, 2.2e22  # cm^-3
eps = Cs_cm3 / N_cm3
D = 7e-9 * CM**2              # nm^2/s
k_ref = 9e-4 * CM             # nm/s
delta = 2.0                   # nm
R0 = 1 / k_ref                # common constant resistance, s/nm
x_start, x_end = 5.0, 50.0    # nm


def matched_layer(k):
    """Layer diffusivity that should give the common resistance R0."""
    return 1 / (1 / D + (R0 - 1 / k) / delta)


films = {name: (factor * k_ref, matched_layer(factor * k_ref))
         for name, factor in (("reaction", 1.0), ("mixed", 2.0), ("layer", 100.0))}


def law_time(x, ratio):
    """Time from x_start to x by the derived growth law."""
    return (R0 * (x - x_start) + (x**2 - x_start**2) / (2 * D)) / ratio


def grow(k, Db, ratio):
    """Full time-dependent diffusion with moving interface, finite volumes.
    Coordinate: distance from the interface. Dissolved oxidant is conserved."""
    n_layer, n_outer = 8, 16
    stretch = np.r_[np.zeros(n_layer), np.linspace(0, 1, n_outer + 1)]
    inner_edges = np.linspace(0, delta, n_layer + 1)
    diffusivity = np.r_[np.full(n_layer, Db), np.full(n_outer, D)]

    def surface(c0, conductance):
        b = k + conductance
        return 2 * conductance * c0 / (
            b + np.sqrt(b * b + 4 * k * ratio * conductance * c0))

    def rhs(t, state):
        c, x = state[:-1], state[-1]
        edges = np.r_[inner_edges[:-1], delta + (x - delta) * stretch[n_layer:]]
        width = np.diff(edges)
        half = width / (2 * diffusivity)
        ci = surface(c[0], 1 / half[0])
        v = ratio * k * ci
        flux = np.empty(len(c) + 1)
        flux[0] = -k * ci
        flux[1:-1] = (-(c[1:] - c[:-1]) / (half[1:] + half[:-1])
                      + v * (1 - stretch[1:-1]) * (c[1:] + c[:-1]) / 2)
        flux[-1] = -(1 - c[-1]) / half[-1]
        dc = (flux[:-1] - flux[1:] - c * v * np.diff(stretch)) / width
        return np.r_[dc, v]

    t_end = law_time(x_end, ratio)
    start = np.r_[np.ones(n_layer + n_outer), x_start]
    sol = solve_ivp(rhs, (0, t_end), start, method="BDF", rtol=1e-7, atol=1e-9,
                    t_eval=np.linspace(0, t_end, 61))
    assert sol.success
    c = sol.y[:-1, -1]
    ci = surface(c[0], 2 * Db * n_layer / delta)
    layer_edge = c[n_layer] - (c[n_layer + 1] - c[n_layer]) / 2
    return sol.t, sol.y[-1], ci, layer_edge


# Growth curves, fitted constants and concentrations of the three films
fitted, profile = {}, {}
for name, (k, Db) in films.items():
    t, x, ci, edge = grow(k, Db, eps)
    assert np.max(np.abs(law_time(x, eps) - t)) < 2e-4 * t[-1]
    quad, lin, _ = np.polyfit(x, t, 2)
    k_app, D_app = 1 / (lin * eps), 1 / (2 * quad * eps)
    assert abs(k_app / k_ref - 1) < 3e-3 and abs(D_app / D - 1) < 5e-3
    total = R0 + x[-1] / D
    ci_law = 1 / (k * total)
    edge_law = 1 - (x[-1] - delta) / (D * total)
    assert abs(ci - ci_law) < 1e-4 and abs(edge - edge_law) < 1e-4
    fitted[name], profile[name] = (k_app, D_app, x[-1]), (ci, edge)

# Neglected storage of dissolved oxidant: thickness error proportional to Cs/N
k_L, Db_L = films["layer"]
shift = [grow(k_L, Db_L, r)[1][-1] - x_end for r in (0.02, 0.01)]
assert 1.8 < shift[0] / shift[1] < 2.2
storage_error = shift[1] * eps / 0.01


def film_resistance(x, k, Db, D_film, thickness=delta, relaxed_to=0.0, step=0.01):
    """1/k plus the direct sum of dy/D(y); film below relaxed_to is ordinary."""
    x = np.atleast_1d(x)[:, None]
    y = (np.arange(int(round(x.max() / step))) + 0.5) * step
    thickness = np.reshape(thickness, (-1, 1))
    dense = (y > x - thickness) & (y > relaxed_to)
    return 1 / k + step * np.sum((y < x) * np.where(dense, 1 / Db, 1 / D_film), axis=1)


def elapsed(x, resistance):
    steps = np.diff(x) * (resistance[1:] + resistance[:-1]) / 2
    return np.r_[0, np.cumsum(steps)] / eps


# Bare start, and restart after the layer has become ordinary film
excess = 1 / Db_L - 1 / D
lead = delta**2 * excess / (2 * eps)
x_bare = np.arange(0, 1001) * 0.01
t_reaction = elapsed(x_bare, film_resistance(x_bare, k_ref, D, D))[-1]
t_layer = elapsed(x_bare, film_resistance(x_bare, k_L, Db_L, D))[-1]
assert abs((t_reaction - t_layer) / lead - 1) < 1e-3
restart_gain = []
for x0 in (10.0, 20.0):
    x_re = x0 + np.arange(0, 501) * 0.01
    kept = elapsed(x_re, film_resistance(x_re, k_L, Db_L, D))[-1]
    relaxed = elapsed(x_re, film_resistance(x_re, k_L, Db_L, D, relaxed_to=x0))[-1]
    restart_gain.append(kept - relaxed)
    assert abs(restart_gain[-1] / lead - 1) < 1e-3
lead_nm = lead * eps / R0
assert lead_nm < delta / 2

# Apparent activation energy of the linear constant
E_D, E_b, E_k = 1.2, 2.0, 2.0     # eV
kB_eV = const.k / const.e


def linear_resistance(temp, k, Db):
    s = (1 / temp - 1 / T) / kB_eV
    D_t = D * np.exp(-E_D * s)
    return film_resistance(10.0, k * np.exp(-E_k * s), Db * np.exp(-E_b * s),
                           D_t)[0] - 10.0 / D_t


def apparent_energy(k, Db):
    lo, hi = T - 1, T + 1
    return (np.log(linear_resistance(hi, k, Db) / linear_resistance(lo, k, Db))
            / (1 / hi - 1 / lo) * kB_eV)


energy = {}
for name, (k, Db) in films.items():
    # the reaction film has no distinct layer: its layer shares the film's energy
    E_layer = E_b
    if name == "reaction":
        energy[name] = E_k
        continue
    energy[name] = apparent_energy(k, Db)
    formula = (E_k / k + delta * E_layer / Db - delta * E_D / D) / R0
    assert abs(energy[name] - formula) < 1e-4

# Local pressure order when the reaction goes as the square root of concentration
order_n, x_p = 0.5, 10.0
orders, ci_p = {}, {}
for name in ("reaction", "layer"):
    k, Db = films[name]
    total = film_resistance(x_p, k, Db, D)[0]
    c_ref = 1 / (k * total)
    k_n = k * c_ref**(1 - order_n)
    R_d = total - 1 / k

    def flux_at(outer):
        c = brentq(lambda c: k_n * c**order_n * R_d - (outer - c), 0, outer,
                   xtol=1e-15, rtol=1e-14)
        return k_n * c**order_n

    h = 1e-3
    orders[name] = np.log(flux_at(1 + h) / flux_at(1 - h)) / np.log((1 + h) / (1 - h))
    assert abs(orders[name] - 1 / (1 + (1 / order_n - 1) * c_ref)) < 1e-4
    ci_p[name] = c_ref
    # with a first-order reaction the flux, solved numerically, is linear in pressure
    first = [brentq(lambda c: k * c * R_d - (p - c), 0, p, xtol=1e-15) for p in (1, 2)]
    assert abs(first[1] / first[0] - 2) < 1e-8

# Layer thickness drifting by ten per cent over the run
x_d = np.linspace(x_start, x_end, 451)
drift = 0.1 * delta
delta_x = delta + drift * (x_d - x_start) / (x_end - x_start)
t_d = elapsed(x_d, film_resistance(x_d, k_L, Db_L, D, thickness=delta_x, step=0.005))
B_ratio = 1 / (2 * np.polyfit(x_d, t_d, 2)[0] * eps) / D
B_ratio_law = 1 / (1 + D * excess * drift / (x_end - x_start))
assert abs(B_ratio / B_ratio_law - 1) < 0.02

# Other neglected effects
gas_cm3 = pressure_torr * const.torr / (const.k * T) * 1e-6
D_gas, gas_film = 2.0, 1.0        # cm^2/s and cm, rough
gas_share = (k_ref / CM) / (D_gas / gas_film * gas_cm3 / Cs_cm3)
spacing = N_cm3**(-1 / 3) * CM
assert gas_share < 1e-3

print(f"Temperature {T:.0f} K, pressure {pressure_torr:.0f} Torr")
print(f"Cs = {Cs_cm3:.1e} cm^-3, N = {N_cm3:.1e} cm^-3, Cs/N = {eps:.3e}")
print(f"D = {D/CM**2:.2e} cm^2/s, delta = {delta:.1f} nm")
print(f"Common R0 = {R0*CM:.1f} s/cm, D*R0 = {D*R0:.2f} nm")
print(f"A = {2*D*R0:.1f} nm, B = {2*D*eps*HOUR:.0f} nm^2/h")
print(f"B/A = {eps/R0*HOUR:.2f} nm/h")
print(f"Run: {x_start:.0f} to {x_end:.0f} nm in {law_time(x_end, eps)/60:.2f} min")
for name, (k, Db) in films.items():
    ka, Da, xe = fitted[name]
    print(f"[{name}] true k = {k/CM:.2e} cm/s, Db = {Db/CM**2:.3e} cm^2/s")
    print(f"  reaction share of R0 = {100/(k*R0):.1f} %")
    print(f"  fitted k = {ka/CM:.3e} cm/s, fitted D = {Da/CM**2:.3e} cm^2/s")
    print(f"  final x = {xe:.3f} nm, Ci/Cs = {profile[name][0]:.4f}")
    print(f"  C/Cs at {delta:.0f} nm from interface = {profile[name][1]:.4f}")
print(f"Layer film: D/Db = {D/Db_L:.2f}")
print(f"  delta/Db = {delta/Db_L*CM:.1f} s/cm, excess = {delta*excess*CM:.1f} s/cm")
print(f"Bare start to 10 nm: reaction {t_reaction:.1f} s, layer {t_layer:.1f} s")
print(f"Lead by formula = {lead:.2f} s, or {lead_nm:.3f} nm at rate B/A")
print(f"Restart gain at 10 nm: {restart_gain[0]:.2f} s, at 20 nm: {restart_gain[1]:.2f} s")
print(f"Input energies: D {E_D} eV, Db {E_b} eV, k {E_k} eV")
print(f"Energy of B/A: reaction {energy['reaction']:.3f} eV (input)")
print(f"  mixed {energy['mixed']:.3f} eV, layer {energy['layer']:.3f} eV")
print(f"Half-order reaction, x = {x_p:.0f} nm, local pressure order:")
for name in orders:
    print(f"  {name}: Ci/Cs = {ci_p[name]:.4f}, order = {orders[name]:.3f}")
print(f"Storage error in final x, layer film = {storage_error:.1e} nm")
print(f"Layer diffusion time delta^2/Db = {delta**2/Db_L*1e3:.3f} ms")
print(f"Film diffusion time x^2/D at {x_end:.0f} nm = {x_end**2/D*1e3:.2f} ms")
print(f"Gas: D = {D_gas:.0f} cm^2/s, boundary layer = {gas_film:.0f} cm (rough)")
print(f"Gas concentration = {gas_cm3:.2e} cm^-3")
print(f"Gas resistance / R0 = {gas_share:.1e}")
print(f"Spacing N^(-1/3) = {spacing:.3f} nm, delta/spacing = {delta/spacing:.1f}")
print(f"delta drift {delta:.1f} to {delta+drift:.1f} nm: fitted B/B = {B_ratio:.3f}")
print(f"  same ratio by formula = {B_ratio_law:.3f}")
print("all assertions hold")
```

It prints:

```
Temperature 1273 K, pressure 760 Torr
Cs = 5.0e+16 cm^-3, N = 2.2e+22 cm^-3, Cs/N = 2.273e-06
D = 7.00e-09 cm^2/s, delta = 2.0 nm
Common R0 = 1111.1 s/cm, D*R0 = 77.78 nm
A = 155.6 nm, B = 11455 nm^2/h
B/A = 73.64 nm/h
Run: 5 to 50 nm in 49.63 min
[reaction] true k = 9.00e-04 cm/s, Db = 7.000e-09 cm^2/s
  reaction share of R0 = 100.0 %
  fitted k = 9.000e-04 cm/s, fitted D = 7.000e-09 cm^2/s
  final x = 50.000 nm, Ci/Cs = 0.6087
  C/Cs at 2 nm from interface = 0.6243
[mixed] true k = 1.80e-03 cm/s, Db = 3.424e-10 cm^2/s
  reaction share of R0 = 50.0 %
  fitted k = 9.000e-04 cm/s, fitted D = 7.000e-09 cm^2/s
  final x = 50.000 nm, Ci/Cs = 0.3043
  C/Cs at 2 nm from interface = 0.6243
[layer] true k = 9.00e-02 cm/s, Db = 1.772e-10 cm^2/s
  reaction share of R0 = 1.0 %
  fitted k = 9.000e-04 cm/s, fitted D = 7.000e-09 cm^2/s
  final x = 50.000 nm, Ci/Cs = 0.0061
  C/Cs at 2 nm from interface = 0.6243
Layer film: D/Db = 39.50
  delta/Db = 1128.6 s/cm, excess = 1100.0 s/cm
Bare start to 10 nm: reaction 520.3 s, layer 471.9 s
Lead by formula = 48.40 s, or 0.990 nm at rate B/A
Restart gain at 10 nm: 48.40 s, at 20 nm: 48.40 s
Input energies: D 1.2 eV, Db 2.0 eV, k 2.0 eV
Energy of B/A: reaction 2.000 eV (input)
  mixed 2.021 eV, layer 2.021 eV
Half-order reaction, x = 10 nm, local pressure order:
  reaction: Ci/Cs = 0.8861, order = 0.530
  layer: Ci/Cs = 0.0089, order = 0.991
Storage error in final x, layer film = -3.8e-05 nm
Layer diffusion time delta^2/Db = 0.226 ms
Film diffusion time x^2/D at 50 nm = 3.57 ms
Gas: D = 2 cm^2/s, boundary layer = 1 cm (rough)
Gas concentration = 5.77e+18 cm^-3
Gas resistance / R0 = 3.9e-06
Spacing N^(-1/3) = 0.357 nm, delta/spacing = 5.6
delta drift 2.0 to 2.2 nm: fitted B/B = 0.854
  same ratio by formula = 0.854
all assertions hold
```
